**Oscillator strengths of a hard-wall well and their sum**

For a well of width $L$ and constant mass $m$, the strength $f_{nk}=2m(E_n-E_k)|z_{nk}|^2/\hbar^2$ equals $64n^2k^2/[\pi^2(n^2-k^2)^3]$ when $n-k$ is odd, and zero when it is even and nonzero. Here $E_n$ are the level energies and $z_{nk}$ the dipole lengths. The program asserts this formula against quadrature, and $f_{21}=256/(27\pi^2)$ and the unit sums from levels 1 and 2 against a grid Hamiltonian. It also asserts the partial-fraction identity and the value $\pi^2/64$ of the series. The output shows $f_{21}=0.9607$ and a running sum of 0.9992 after the transition to level 10. For a 4 nm silicon film with rough parameters it prints a hard-wall transition energy of 76.64 meV. It then makes separate rough estimates for a finite barrier, a uniform gate field, depolarization without exchange, nonparabolicity, thickness variation, collisions and temperature. Three of them need care:

- The uniform field leaves out the band bending by the sheet charge itself. With one gate and a self-consistent potential, the hard-wall gap falls by about 1.9 % instead of rising by 0.7 %.
- The nonparabolicity parameter is an average over directions. Along the longitudinal axis, where the confinement acts, the band is nearly parabolic at these energies, and the gap falls by only 0.1 to 0.3 %, not 5.8 %.
- The subband occupations use hard-wall levels. With the finite barrier, the other valleys hold about 29 % of the electrons at 300 K, not 9 %.

## Numerical check

```python
# Result under test: in a hard-wall well the oscillator strength
#   f_nk = 2 m (E_n - E_k) |z_nk|^2 / hbar^2
# equals 64 n^2 k^2 / (pi^2 (n^2-k^2)^3) for n-k odd and 0 for n-k even,
# so f_21 = 256/(27 pi^2), and the strengths from any level add up to 1.
# Symbols: L well width, m confinement mass (units of free mass m0),
# z_nk dipole length, E_n level energy. Energies in eV, lengths in nm.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

pi = np.pi
C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m0, eV nm^2


def strength_formula(n, k):
    if (n - k) % 2 == 0:
        return 0.0
    return 64 * n**2 * k**2 / (pi**2 * (n**2 - k**2)**3)


def dipole_formula(n, k):
    """Dipole length divided by L, for n different from k."""
    if (n - k) % 2 == 0:
        return 0.0
    return -8 * n * k / (pi**2 * (n**2 - k**2)**2)


def dipole_quadrature(n, k):
    return quad(lambda x: 2 * x * np.sin(n*pi*x) * np.sin(k*pi*x),
                0, 1, limit=200, epsabs=1e-12)[0]


def solve_grid(length, cells, inverse_mass, potential):
    """Levels of -C d/dz (1/m) d/dz + V with zero values at both ends."""
    h = length / cells
    z = h * np.arange(1, cells)
    faces = h * (np.arange(cells) + 0.5)
    w = C * inverse_mass(faces) / h**2
    energy, vec = eigh_tridiagonal(w[:-1] + w[1:] + potential(z), -w[1:-1])
    return z, energy, vec


def grid_strengths(z, energy, vec, start, mass):
    d = vec.T @ (z * vec[:, start])
    return mass * (energy - energy[start]) * d**2 / C


# ---------- example parameters (rough values for a thin silicon film) -------
L = 4.0
m_long, m_trans = 0.92, 0.19
barrier, m_oxide = 3.1, 0.5
eps_r = 11.7
sheet_cm2 = 1e12
sheet = sheet_cm2 * 1e-14            # per nm^2
alpha_np = 0.5                       # direction-averaged nonparabolicity, 1/eV
layer = 0.543 / 4                    # one atomic layer, nm
mobility = 300.0                     # cm^2/Vs

E = lambda n, m=m_long: C * pi**2 * n**2 / (m * L**2)
E21 = E(2) - E(1)

# ---------- dipoles and strengths against quadrature ------------------------
for k in (1, 2, 3):
    for n in range(1, 9):
        if n != k:
            x = dipole_quadrature(n, k)
            assert abs(x - dipole_formula(n, k)) < 1e-9
            f = m_long * (E(n) - E(k)) * (x * L)**2 / C
            assert abs(f - strength_formula(n, k)) < 1e-7

# ---------- strengths and sums against a grid Hamiltonian -------------------
zg, eg, vg = solve_grid(L, 800, lambda s: np.ones_like(s) / m_long,
                        lambda s: 0 * s)
f_from1 = grid_strengths(zg, eg, vg, 0, m_long)
f_from2 = grid_strengths(zg, eg, vg, 1, m_long)
assert abs(f_from1[1] - 256 / (27 * pi**2)) < 1e-4
assert abs(f_from1.sum() - 1) < 1e-4
assert abs(f_from2.sum() - 1) < 1e-4
assert abs(f_from2[0] + f_from1[1]) < 1e-9
assert abs(f_from2[2] - strength_formula(3, 2)) < 2e-4

# ---------- exact sum: algebra, series, and the integral behind the proof ---
s = sp.symbols('s')
a, b = 1 / (s - 1), 1 / (s + 1)
split = (a**3 - b**3) / 8 + (a**2 + b**2) / 16 - (a - b) / 16
assert sp.simplify(split - s**2 / (s**2 - 1)**3) == 0
series = mp.nsum(lambda j: (2*j)**2 / ((2*j)**2 - 1)**3, [1, mp.inf])
assert abs(series - mp.pi**2 / 64) < 1e-9
odd_series = mp.nsum(lambda j: 1 / (2*j + 1)**2, [0, mp.inf])
assert abs(odd_series - mp.pi**2 / 8) < 1e-9
proof_integral = quad(lambda x: -2 * x * 2 * np.sin(pi*x)
                      * pi * np.cos(pi*x), 0, 1)[0]
assert abs(proof_integral - 1) < 1e-10

rows, running = [], 0.0
for n in (2, 4, 6, 8, 10):
    x = dipole_quadrature(n, 1)
    f = m_long * (E(n) - E(1)) * (x * L)**2 / C
    running += f
    estimate = 32 / (3 * pi**2 * (n + 1)**3)
    assert abs(estimate / (1 - running) - 1) < 0.025
    rows.append((n, E(n) - E(1), abs(x) * L, f, running, estimate))

# share of the centred dipole function z*psi_1 that lies along psi_2
spread = quad(lambda x: 2 * (x - 0.5)**2 * np.sin(pi*x)**2, 0, 1)[0]
assert abs(spread - (1/12 - 1/(2*pi**2))) < 1e-10
share = dipole_quadrature(2, 1)**2 / spread

# ---------- finite oxide barrier with mass step -----------------------------
pad = 1.5
mid = pad + L / 2
cells_b = 700
h_b = (L + 2 * pad) / cells_b


def outside(z):
    """1 in the oxide, 0 in the film, 1/2 on an interface node."""
    return np.clip((np.abs(z - mid) - L / 2) / h_b + 0.5, 0, 1).round(6)


zb, eb, vb = solve_grid(
    L + 2 * pad, cells_b,
    lambda q: np.where(np.abs(q - mid) < L / 2, 1 / m_long, 1 / m_oxide),
    lambda q: barrier * outside(q))
f_b = grid_strengths(zb, eb, vb, 0, m_long)


def matching(energy, even):
    k = np.sqrt(m_long * energy / C)
    kappa = np.sqrt(m_oxide * (barrier - energy) / C)
    si, co = np.sin(k * L / 2), np.cos(k * L / 2)
    if even:
        return k * si / m_long - kappa * co / m_oxide
    return k * co / m_long + kappa * si / m_oxide


e1_b = brentq(matching, 1e-6, E(1), args=(True,))
e2_b = brentq(matching, E(1), E(2), args=(False,))
assert abs(eb[0] / e1_b - 1) < 1e-3 and abs(eb[1] / e2_b - 1) < 1e-3
weight_out = np.sum(vb[:, 0]**2 * outside(zb))
mean_mass_ratio = 1 - weight_out + weight_out * m_long / m_oxide
assert abs(f_b.sum() - mean_mass_ratio) < 1e-4

# ---------- uniform gate field, without band bending by the sheet charge ----
charge_field = const.e * sheet * 1e18 / (eps_r * const.epsilon_0) * 1e-9
field = charge_field / 2             # eV/nm for one electron
zf, ef, vf = solve_grid(L, 800, lambda q: np.ones_like(q) / m_long,
                        lambda q: field * q)
f_f = grid_strengths(zf, ef, vf, 0, m_long)
size = 16
H = np.array([[E(i) + field * L / 2 if i == j
               else field * L * dipole_formula(i, j)
               for j in range(1, size + 1)] for i in range(1, size + 1)])
e_basis = np.linalg.eigvalsh(H)
assert np.allclose(ef[:3], e_basis[:3], rtol=1e-4)
assert abs(f_f.sum() - 1) < 1e-4

# ---------- depolarization shift --------------------------------------------
M = 500
xm = (np.arange(M) + 0.5) / M
even_levels = np.arange(2, 13, 2)
rho = np.array([2 * np.sin(pi*xm) * np.sin(n*pi*xm) for n in even_levels])
kernel = -0.5 * np.abs(xm[:, None] - xm[None, :])
S_matrix = rho @ kernel @ rho.T / M**2 * L
S = 5 * L / (9 * pi**2)
assert abs(S_matrix[0, 0] / S - 1) < 1e-3
K = charge_field * S
E_depol = np.sqrt(E21**2 + 2 * E21 * K)
D = np.diag([E(n) - E(1) for n in even_levels])
KM = charge_field * S_matrix
modes = np.linalg.eigvals(np.block([[D + KM, KM], [-KM, -D - KM]])).real
E_many = min(modes[modes > 0])
assert abs(E_many / E_depol - 1) < 5e-3

# ---------- nonparabolic band, thickness step, collision width --------------
bent = [brentq(lambda u: u * (1 + alpha_np * u) - E(n), 0, E(n))
        for n in (1, 2)]
E21_np = bent[1] - bent[0]
E21_thin = E21 * (L / (L - layer))**2
tau = mobility * 1e-4 * m_trans * const.m_e / const.e
width = const.hbar / tau / const.e

# ---------- occupation of hard-wall subbands --------------------------------
m_other = np.sqrt(m_long * m_trans)
bands = [(E(n), 2 * m_trans) for n in (1, 2, 3)]
bands += [(E(n, m_trans), 4 * m_other) for n in (1, 2)]


def densities(mu, kT):
    return np.array([g / (2*pi*C) * kT * np.log1p(np.exp((mu - e0) / kT))
                     for e0, g in bands])


occupation = {}
for T in (300, 77):
    kT = const.k * T / const.e
    mu = brentq(lambda u: densities(u, kT).sum() - sheet, -0.5, 0.5)
    dens = densities(mu, kT)
    e0, g = bands[0]
    direct = quad(lambda u: g / (2*pi*C) / (1 + np.exp((u - mu) / kT)),
                  e0, e0 + 40 * kT)[0]
    assert abs(direct / dens[0] - 1) < 1e-6
    occupation[T] = dens / sheet
fermi_cold = sheet * 2 * pi * C / bands[0][1]
assert fermi_cold < E21

# ---------- output ----------------------------------------------------------
wavelength = const.h * const.c / (E21 * const.e) * 1e6
print(f"film thickness L = {L:.1f} nm")
print(f"masses: long. {m_long}, transv. {m_trans}, oxide {m_oxide} m0")
print(f"barrier {barrier} eV, relative permittivity {eps_r}")
print(f"sheet density {sheet_cm2:.1e} cm^-2")
print(f"E1 = {1e3*E(1):.2f} meV, E2 = {1e3*E(2):.2f} meV")
print(f"E2-E1 = {1e3*E21:.2f} meV, wavelength {wavelength:.2f} um")
print(f"256/(27 pi^2) = {256/(27*pi**2):.6f}")
print(f"f_21 from grid Hamiltonian = {f_from1[1]:.6f}")
print("n, E_n-E_1 (meV), |z_n1| (nm), f_n1, running sum")
for n, gap, d, f, total, estimate in rows:
    print(f"{n:2d} {1e3*gap:9.2f} {d:.5f} {f:.6f} {total:.6f}")
print("n, missing from 1, remainder estimate")
for n, gap, d, f, total, estimate in rows:
    print(f"{n:2d} {1-total:.6f} {estimate:.6f}")
print(f"full series times 64/pi^2 = {float(series)*64/pi**2:.8f}")
print(f"full grid sum from level 1 = {f_from1.sum():.5f}")
print(f"share of centred z*psi_1 along psi_2 = {share:.4f}")
print(f"from level 2: f_12 = {strength_formula(1,2):.4f}, "
      f"f_32 = {strength_formula(3,2):.4f}")
print(f"full grid sum from level 2 = {f_from2.sum():.5f}")
print(f"free-mass convention: factor m0/m = {1/m_long:.4f}")
print("Neglected effects:")
print(f"finite barrier: E2-E1 = {1e3*(e2_b-e1_b):.2f} meV "
      f"({100*((e2_b-e1_b)/E21-1):+.1f} %)")
print(f"finite barrier: f_21 = {f_b[1]:.4f}, sum = {f_b.sum():.5f}")
print(f"finite barrier: mean m/m(z) = {mean_mass_ratio:.5f}")
print(f"residual field = {10*field:.4f} MV/cm")
print(f"with uniform field: E2-E1 = {1e3*(ef[1]-ef[0]):.2f} meV "
      f"({100*((ef[1]-ef[0])/E21-1):+.1f} %)")
print(f"with uniform field: f_21 = {f_f[1]:.4f}, f_31 = {f_f[2]:.5f}")
print(f"depolarization: S = {S:.4f} nm, K = {1e3*K:.2f} meV")
print(f"depolarization: resonance {1e3*E_depol:.2f} meV "
      f"({100*(E_depol/E21-1):+.1f} %)")
print(f"depolarization, many levels: {1e3*E_many:.2f} meV")
print(f"nonparabolic, direction-averaged ({alpha_np}/eV): E2-E1 = {1e3*E21_np:.2f} meV "
      f"({100*(E21_np/E21-1):+.1f} %)")
print(f"film thinner by {layer:.3f} nm: E2-E1 = {1e3*E21_thin:.2f} meV "
      f"({100*(E21_thin/E21-1):+.1f} %)")
print(f"mobility {mobility:.0f} cm2/Vs: tau = {tau*1e15:.1f} fs, "
      f"hbar/tau = {1e3*width:.1f} meV")
print(f"other valleys: lowest level {1e3*E(1, m_trans):.2f} meV")
for T, occ in occupation.items():
    print(f"{T} K: subband 1 {100*occ[0]:.2f} %, 2 {100*occ[1]:.3f} %, "
          f"other valleys {100*occ[3:].sum():.3f} %")
print(f"Fermi energy above E1 at T = 0: {1e3*fermi_cold:.2f} meV")
print("all good")
```

Printed output:

```
film thickness L = 4.0 nm
masses: long. 0.92, transv. 0.19, oxide 0.5 m0
barrier 3.1 eV, relative permittivity 11.7
sheet density 1.0e+12 cm^-2
E1 = 25.55 meV, E2 = 102.18 meV
E2-E1 = 76.64 meV, wavelength 16.18 um
256/(27 pi^2) = 0.960675
f_21 from grid Hamiltonian = 0.960669
n, E_n-E_1 (meV), |z_n1| (nm), f_n1, running sum
 2     76.64 0.72051 0.960675 0.960675
 4    383.18 0.05764 0.030742 0.991417
 6    894.09 0.01588 0.005445 0.996861
 8   1609.37 0.00654 0.001660 0.998521
10   2529.01 0.00331 0.000668 0.999189
n, missing from 1, remainder estimate
 2 0.039325 0.040028
 4 0.008583 0.008646
 6 0.003139 0.003151
 8 0.001479 0.001483
10 0.000811 0.000812
full series times 64/pi^2 = 1.00000000
full grid sum from level 1 = 0.99999
share of centred z*psi_1 along psi_2 = 0.9930
from level 2: f_12 = -0.9607, f_32 = 1.8676
full grid sum from level 2 = 0.99997
free-mass convention: factor m0/m = 1.0870
Neglected effects:
finite barrier: E2-E1 = 70.43 meV (-8.1 %)
finite barrier: f_21 = 0.9612, sum = 1.00023
finite barrier: mean m/m(z) = 1.00026
residual field = 0.0773 MV/cm
with uniform field: E2-E1 = 77.16 meV (+0.7 %)
with uniform field: f_21 = 0.9568, f_31 = 0.00318
depolarization: S = 0.2252 nm, K = 3.48 meV
depolarization: resonance 80.04 meV (+4.4 %)
depolarization, many levels: 80.04 meV
nonparabolic, direction-averaged (0.5/eV): E2-E1 = 72.21 meV (-5.8 %)
film thinner by 0.136 nm: E2-E1 = 82.12 meV (+7.1 %)
mobility 300 cm2/Vs: tau = 32.4 fs, hbar/tau = 20.3 meV
other valleys: lowest level 123.69 meV
300 K: subband 1 85.69 %, 2 4.887 %, other valleys 9.390 %
77 K: subband 1 100.00 %, 2 0.002 %, other valleys 0.000 %
Fermi energy above E1 at T = 0: 6.30 meV
all good
```
